## Drift velocity from biased jumps

An atom that hops between equivalent sites has no mean velocity without a field, because jumps to the right and to the left are equally frequent. A force along the path lowers one barrier and raises the other. The difference of the two jump rates gives the drift velocity, and its small-field limit is the Nernst–Einstein relation.

### Premises and conventions

1. **Field.** The $x$ axis points along the electric field. The conductor is uniform and obeys Ohm's law, so the field is $\mathcal{E}=\rho j$, with resistivity $\rho$ and current density $j$. The elementary charge $e$ is positive.

2. **Path.** The sites lie at $x=na$ with integer $n$, and the saddle points lie midway between them. Without a field the potential energy $V(x)$ of the atom has period $a$ and is mirror symmetric about each site. The field-free barrier is $E_m=V(a/2)-V(0)$.

3. **Force.** The current-carrying conductor exerts on the atom at $x$ the additional force
$$F(x)=Z(x)\,e\,\mathcal{E}.$$
The local valence $Z(x)$ contains both the direct force of the field and the force from scattered charge carriers. It is independent of $\mathcal{E}$, has period $a$ and satisfies $Z(-x)=Z(x)$.

4. **Rates.** A jump over a barrier $\Delta E$ occurs at the rate $\nu\exp(-\Delta E/kT)$, with $k$ the Boltzmann constant and $\nu$ independent of the field. Successive jumps are independent, and the atoms are so dilute that they do not block one another.

5. **Barrier in the field.** The barrier is $E_m$ minus the work that $F$ does between the field-free site and the field-free saddle point.

Premise 5 keeps the part of the barrier change that is linear in $\mathcal{E}$. The field also displaces the site and the saddle point, by distances proportional to $\mathcal{E}$ if $V''\neq0$ there. Since $V'$ vanishes at both field-free points, these displacements alter the barrier in order $\mathcal{E}^2$.

### Step 1: the work and the effective valence

For a jump from $x=0$ to the right, the work up to the saddle point is
$$W=e\mathcal{E}\int_0^{a/2}Z(x)\,dx .$$
Periodicity and mirror symmetry together give $Z(a-x)=Z(-x)=Z(x)$. The two halves of the path therefore contribute equally to the integral from $0$ to $a$. With the path average
$$Z^*=\frac1a\int_0^a Z(x)\,dx$$
the work becomes
$$W=\frac{Z^*e\mathcal{E}a}{2}.$$

For a jump to the left, the substitution $x\to-x$ gives
$$e\mathcal{E}\int_0^{-a/2}Z(x)\,dx=-e\mathcal{E}\int_0^{a/2}Z(-x)\,dx=-W .$$
One barrier is thus $E_m-W$ and the other is $E_m+W$. The valence that enters both is the average over the path, not the value at the site or at the saddle point alone.

### Step 2: the two jump rates

Define the field-free rate in one direction and the dimensionless bias,
$$\Gamma_0=\nu e^{-E_m/kT},\qquad u=\frac{W}{kT}=\frac{Z^*e\rho j\,a}{2kT}.$$
Premise 4 then gives the rates to the right and to the left:
$$\Gamma_+=\nu e^{-(E_m-W)/kT}=\Gamma_0e^{u},\qquad
\Gamma_-=\nu e^{-(E_m+W)/kT}=\Gamma_0e^{-u}.$$

### Step 3: the drift velocity

Let $n_+$ and $n_-$ be the numbers of jumps to the right and to the left during a time $t$. Because all sites are equivalent, the rates do not depend on where the atom is. The two numbers are independent Poisson variables with means $\Gamma_+t$ and $\Gamma_-t$. The displacement is $\Delta x=a(n_+-n_-)$, so its mean is
$$\langle\Delta x\rangle=a(\Gamma_+-\Gamma_-)t .$$
Division by $t$ gives
$$v=a\Gamma_0\left(e^{u}-e^{-u}\right)$$
and hence
$$\boxed{v=2a\nu\,e^{-E_m/kT}\sinh\!\left(\frac{Z^*e\rho j\,a}{2kT}\right)}$$

A positive $Z^*$ gives drift along the field, and a negative $Z^*$ gives drift against it.

### Step 4: the diffusion coefficient

The diffusion coefficient along $x$ is defined without a field by $\langle(\Delta x)^2\rangle=2Dt$. For $u=0$ both jump numbers have mean and variance $\Gamma_0t$. The mean displacement vanishes, and the variances of the independent numbers add:
$$\langle(\Delta x)^2\rangle=a^2(\Gamma_0t+\Gamma_0t)=2a^2\Gamma_0t .$$
Therefore
$$D=a^2\Gamma_0=a^2\nu e^{-E_m/kT},\qquad v=\frac{2D}{a}\sinh u .$$
Here $\Gamma_0$ is the rate in one direction; the total jump rate without a field is $2\Gamma_0$.

### Step 5: the Nernst–Einstein limit

The power series of the hyperbolic sine is
$$\sinh u=u\left(1+\frac{u^2}{6}+\dots\right).$$
Its leading term gives
$$\boxed{v_{\rm lin}=\frac{2D}{a}\,u=\frac{D\,Z^*e\rho j}{kT}}$$

The jump length has cancelled, apart from its presence in $D$. The relative error of this linear law, measured against the hyperbolic-sine law, is
$$\frac{v_{\rm lin}-v}{v}=\frac{u}{\sinh u}-1=-\frac{u^2}{6}+O(u^4)
=-\frac1{24}\left(\frac{Z^*e\rho j\,a}{kT}\right)^2+O(u^4).$$
The linear law gives too small a speed, since all terms of the series for $(\sinh u)/u$ are positive.

The coefficient $1/24$ belongs to the model with barriers linear in the field. Barrier changes of order $\mathcal{E}^2$ would modify it. They leave the linear law itself unchanged, because they alter each rate, and hence $v$, in order $\mathcal{E}^2$ or higher.

### Step 6: the atomic flux

Let $N$ be the number of adatoms per area of a surface covered by parallel rows of such sites. Consider a line perpendicular to $x$ that passes through the saddle points between two neighbouring columns of sites. Each column represents a strip of width $a$, so it holds $aN$ adatoms per length of the line. For uniform $N$ the net number that crosses per length and time is
$$J=aN\Gamma_+-aN\Gamma_-=Nv .$$

If the density has a constant gradient $N'$ and the value $N$ at the line, the left column has density $N-aN'/2$ and the right column has $N+aN'/2$. Then
$$J=a\left(N-\frac{aN'}2\right)\Gamma_+-a\left(N+\frac{aN'}2\right)\Gamma_-
=Nv-D\cosh(u)\,N' .$$
The relation $J=Nv$ is thus the flux at uniform density. To first order in the field, a gradient adds Fick's term $-DN'$. With $N$ counted per volume, the same argument gives the flux per area.

### Illustration: a silicon adatom on Si(111)

Take a field $\rho j=$ 5 V/cm along the surface at $T=$ 1200 K, where $kT=$ 0.103 eV. The adatom is modelled by a straight row of sites along the field, with these assumed parameters:

- jump length $a=$ 0.4 nm
- attempt frequency $\nu=$ 10¹³ s$^{-1}$
- barrier $E_m=$ 1.1 eV
- uniform adatom density $N=$ 10¹³ cm$^{-2}$
- local valence $Z_s=$ 0.05 at the site and $Z_b=$ 0.15 at the saddle point

Between these points the local valence is assumed to follow
$$Z(x)=Z_s\cos^2\frac{\pi x}{a}+Z_b\sin^2\frac{\pi x}{a}.$$
Both squares average to $1/2$ over the path, so $Z^*=(Z_s+Z_b)/2=$ 0.100.

The one-directional jump rate is $\Gamma_0=$ 2.40 × 10⁸ s$^{-1}$, and the diffusion coefficient is $D=a^2\Gamma_0=$ 3.84 × 10⁻⁷ cm$^2$/s. The work of the field over a full jump, in units of $kT$, is
$$2u=\frac{Z^*e\rho j\,a}{kT},$$
which equals 1.93 × 10⁻⁷. The linear law is therefore low by a relative amount $(2u)^2/24=$ 1.6 × 10⁻¹⁵ in this model.

The drift velocity is $v=$ 18.6 nm/s along the field, and the flux is $J=Nv=$ 1.86 × 10⁷ cm$^{-1}$ s$^{-1}$. Without the field an adatom makes $2\Gamma_0=$ 4.80 × 10⁸ jumps per second; the drift corresponds to a net surplus of $v/a=$ 46.4 forward jumps per second. The drift of the model adatom is thus a small bias on a much more frequent random motion.